# Why electron impact frees fluorine from NF3 more readily than from CF4: test program

```python
"""
Why NF3 gives up its first fluorine more readily than CF4.

Result under test: the first bond energy D, less a zero-point correction, is a
lower bound on the cost of neutral dissociation, while the neutral
electron-impact channel opens near the vertical triplet energy Ev > D.
For sigma = sigma0*(1 - Ev/energy) and Maxwellian electrons of temperature Te,
    k = sigma0 * mean_speed * exp(-Ev/Te).
Attachment, e + XF -> X + F-, costs D - EA, with EA the electron affinity of F.
Energies and Te in eV, lengths in angstrom, cross sections in cm2, k in cm3/s.
Molecular energies: density-fitted frozen-core MP2/6-31+G(d).
Second method: PBE0 evaluated on the Hartree-Fock densities.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import sqrtm
from scipy.special import gamma
from pyscf import gto, dft, scf, mp, lib

lib.num_threads(1)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BASIS, FIT_BASIS = "6-31+g*", "cc-pvtz-jkfit"
# centre, bond length, F-X-F angle in degrees, number of F atoms
SHAPES = {"NF3": ("N", 1.385, 101.7, 3), "NF2": ("N", 1.355, 103.3, 2),
          "CF4": ("C", 1.330, 109.4712, 4), "CF3": ("C", 1.325, 111.3, 3)}
PARENTS = {"NF3": "NF2", "CF4": "CF3"}


def bond_directions(name):
    _, _, angle, count = SHAPES[name]
    half = np.radians(angle) / 2
    if count == 2:
        return np.array([[np.sin(half), 0, np.cos(half)],
                         [-np.sin(half), 0, np.cos(half)]])
    if count == 4:
        return np.array([[1, 1, 1], [1, -1, -1],
                         [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
    sin_tilt = 2 * np.sin(half) / np.sqrt(3)
    cos_tilt = np.sqrt(1 - sin_tilt**2)
    return np.array([[sin_tilt * np.cos(a), sin_tilt * np.sin(a), cos_tilt]
                     for a in 2 * np.pi * np.arange(3) / 3])


def atoms_of(name, stretch, breathe):
    """stretch lengthens one bond, breathe lengthens all of them."""
    if name == "F":
        return [("F", (0.0, 0.0, 0.0))]
    centre, length, _, count = SHAPES[name]
    lengths = np.full(count, length + breathe)
    lengths[0] += stretch
    places = bond_directions(name) * lengths[:, None]
    return [(centre, (0.0, 0.0, 0.0))] + [("F", tuple(p)) for p in places]


def solve(name, spin=0, charge=0, stretch=0.0, breathe=0.0,
          guesses=(None,), fit=None):
    """Lowest converged unrestricted Hartree-Fock state from the guesses."""
    mol = gto.M(atom=atoms_of(name, stretch, breathe), basis=BASIS, spin=spin,
                charge=charge, verbose=0)
    found = []
    for guess in guesses:
        field = scf.UHF(mol).density_fit(auxbasis=FIT_BASIS)
        if fit is not None:
            field.with_df = fit
        field.conv_tol = 1e-6
        field.max_cycle = 40
        field.kernel(dm0=guess)
        fit = field.with_df
        if field.converged:
            found.append(field)
    if not found:
        field.level_shift = 0.3
        field.max_cycle = 80
        field.kernel(dm0=field.make_rdm1())
        assert field.converged, (name, spin, charge, stretch)
        found.append(field)
    return min(found, key=lambda f: f.e_tot)


def mp2_energy(field):
    """Total MP2 energy in eV, 1s cores frozen, from fitted integrals."""
    packed = np.vstack([block.copy() for block in field.with_df.loop()])
    full = lib.unpack_tril(packed)
    factors, gaps = [], []
    for s in (0, 1):
        occupied = np.flatnonzero(field.mo_occ[s] > 0)[field.mol.natm:]
        empty = np.flatnonzero(field.mo_occ[s] == 0)
        orbitals, levels = field.mo_coeff[s], field.mo_energy[s]
        half = np.matmul(full, orbitals[:, empty])
        factors.append(np.matmul(orbitals[:, occupied].T, half))
        gaps.append(levels[occupied][:, None] - levels[empty][None, :])
    correlation = 0.0
    for s, t in ((0, 0), (1, 1), (0, 1)):
        left = factors[s].reshape(len(full), -1)
        right = factors[t].reshape(len(full), -1)
        pair = (left.T @ right).reshape(gaps[s].shape + gaps[t].shape)
        denominator = gaps[s][:, :, None, None] + gaps[t][None, None]
        if s == t:
            pair = pair - pair.transpose(0, 3, 2, 1)
            correlation += 0.25 * np.sum(pair**2 / denominator)
        else:
            correlation += np.sum(pair**2 / denominator)
    return (field.e_tot + correlation) * HARTREE


def pbe0_energy(field):
    """PBE0 energy in eV of the Hartree-Fock density."""
    density = np.array(field.make_rdm1())
    functional = dft.UKS(field.mol).density_fit(auxbasis=FIT_BASIS)
    functional.with_df = field.with_df
    functional.xc = "pbe0"
    functional.grids.level = 1
    potential = functional.get_veff(field.mol, density)
    one_body = np.sum(field.get_hcore() * (density[0] + density[1]))
    total = one_body + potential.ecoul + potential.exc + field.mol.energy_nuc()
    return float(np.real(total)) * HARTREE


def promoted_density(field, extra_alpha):
    """Remove the top beta electron; add extra_alpha alpha electrons."""
    pairs = field.mol.nelectron // 2
    up = field.mo_coeff[0][:, :pairs + extra_alpha]
    down = field.mo_coeff[1][:, :pairs - 1]
    return np.array([up @ up.T, down @ down.T])


def highest_orbital(field):
    last = field.mol.nelectron // 2 - 1
    root = np.real(sqrtm(field.mol.intor("int1e_ovlp")))
    weights = (root @ field.mo_coeff[0][:, last])**2
    start, stop = field.mol.aoslice_by_atom()[0, 2:4]
    return field.mo_energy[0][last] * HARTREE, weights[start:stop].sum()


# ---- fluorine atom and ion; fitted MP2 against the standard code ----
atom = solve("F", spin=1)
energy_f, pbe0_f = mp2_energy(atom), pbe0_energy(atom)
plain = scf.UHF(atom.mol).run(conv_tol=1e-9)
standard = mp.UMP2(plain, frozen=1)
standard.verbose = 0
standard.kernel()
assert abs(energy_f / HARTREE - standard.e_tot) < 1e-3
affinity = energy_f - mp2_energy(solve("F", charge=-1))

# ---- molecules ----
STRETCH, BREATHE = 0.7, 0.02
bond, vertical, stretched, orbital, shift = {}, {}, {}, {}, {}
pbe0_bond, pbe0_vertical = {}, {}
for n, r in PARENTS.items():
    ground, radical = solve(n), solve(r, spin=1)
    base, radical_base = mp2_energy(ground), mp2_energy(radical)
    pbe0_base = pbe0_energy(ground)
    bond[n] = radical_base + energy_f - base
    pbe0_bond[n] = pbe0_energy(radical) + pbe0_f - pbe0_base
    triplet = solve(n, spin=2, fit=ground.with_df,
                    guesses=(None, promoted_density(ground, 1)))
    vertical[n] = mp2_energy(triplet) - base
    pbe0_vertical[n] = pbe0_energy(triplet) - pbe0_base
    far = solve(n, spin=2, stretch=STRETCH)
    stretched[n] = mp2_energy(far) - base
    orbital[n] = highest_orbital(ground)
    for label, field, energy, spin in ((n, ground, base, 0),
                                       (r, radical, radical_base, 1)):
        longer = solve(label, spin=spin, breathe=BREATHE,
                       guesses=(np.array(field.make_rdm1()),))
        shift[label] = mp2_energy(longer) - energy
    if n == "CF4":
        cation = solve(n, spin=1, charge=1, fit=ground.with_df,
                       guesses=(promoted_density(ground, 0),))
        ionization = mp2_energy(cation) - base
    print(f"{n} first bond energy D: MP2 {bond[n]:.2f}, "
          f"PBE0 {pbe0_bond[n]:.2f} eV", flush=True)
    print(f"{n} vertical triplet E*: MP2 {vertical[n]:.2f}, "
          f"PBE0 {pbe0_vertical[n]:.2f} eV", flush=True)
    print(f"{n} excess R = E* - D: {vertical[n] - bond[n]:.2f} eV")
    print(f"{n} triplet after {STRETCH} A stretch, above ground minimum: "
          f"{stretched[n]:.2f} eV")
    print(f"{n} highest orbital {orbital[n][0]:.2f} eV, "
          f"central-atom share {orbital[n][1]:.3f}", flush=True)
for n, (_, length, angle, _) in SHAPES.items():
    print(f"{n} input bond {length:.3f} A, angle {angle:.1f} deg; energy change "
          f"for bonds +{BREATHE} A: {shift[n]:.3f} eV", flush=True)

bond_gap = bond["CF4"] - bond["NF3"]
vertical_gap = vertical["CF4"] - vertical["NF3"]
pbe0_bond_gap = pbe0_bond["CF4"] - pbe0_bond["NF3"]
pbe0_vertical_gap = pbe0_vertical["CF4"] - pbe0_vertical["NF3"]
attach_cost = {n: bond[n] - affinity for n in PARENTS}
assert max(abs(x) for x in shift.values()) < 0.12
assert bond["NF3"] > 0 and bond_gap > 0 and vertical_gap > 0
for n in PARENTS:
    assert vertical[n] > bond[n]
    assert stretched[n] < vertical[n]
assert orbital["NF3"][0] > orbital["CF4"][0]
assert orbital["NF3"][1] > 0.25 and orbital["CF4"][1] < 0.01
assert attach_cost["NF3"] < 0 < attach_cost["CF4"]
# tolerances reflect approximate correlation and a small basis
assert abs(pbe0_bond_gap - bond_gap) < 0.6
assert pbe0_vertical_gap > 0 and abs(pbe0_vertical_gap - vertical_gap) < 1.5


# ---- electron-impact rates ----
def speed(energy):
    return 100 * np.sqrt(2 * energy * const.e / const.m_e)


def maxwell(energy, te):
    return 2 * np.sqrt(energy / np.pi) * te**-1.5 * np.exp(-energy / te)


def druyvesteyn(energy, te):
    b = (gamma(1.25) / (gamma(0.75) * 1.5 * te))**2
    return 2 * b**0.75 / gamma(0.75) * np.sqrt(energy) * np.exp(-b * energy**2)


def averaged_rate(threshold, te, distribution=maxwell):
    def integrand(x):
        return (1 - threshold / x) * speed(x) * distribution(x, te)
    value = quad(integrand, threshold, threshold + 45 * te,
                 epsabs=0, epsrel=1e-10, limit=300)[0]
    return SIGMA0 * value


def closed_rate(threshold, te):
    mean_speed = 100 * np.sqrt(8 * const.e * te / (np.pi * const.m_e))
    return SIGMA0 * mean_speed * np.exp(-threshold / te)


SIGMA0, TE, DENSITY = 1e-16, 3.0, 1e11
for n in PARENTS:
    ev = vertical[n]
    for te in (2.0, 3.0, 5.0):
        assert abs(averaged_rate(ev, te) / closed_rate(ev, te) - 1) < 1e-6
    h = 1e-3
    slope_e = np.log(averaged_rate(ev + h, TE) / averaged_rate(ev - h, TE)) / (2 * h)
    slope_t = np.log(averaged_rate(ev, TE * np.exp(h))
                     / averaged_rate(ev, TE * np.exp(-h))) / (2 * h)
    assert abs(slope_e + 1 / TE) < 1e-4
    assert abs(slope_t - (0.5 + ev / TE)) < 1e-3
mean_energy = quad(lambda x: x * druyvesteyn(x, TE), 0, 60)[0]
assert abs(mean_energy - 1.5 * TE) < 1e-6
rate = {n: averaged_rate(vertical[n], TE) for n in PARENTS}
ratio = rate["NF3"] / rate["CF4"]
dru = {n: averaged_rate(vertical[n], TE, druyvesteyn) for n in PARENTS}

# rough resonance inputs: peak cm2, centre eV, standard deviation eV
RESONANCE = {"NF3": (2e-16, 1.7, 0.7), "CF4": (1.5e-18, 7.0, 0.8)}
attach = {}
for n, (peak, centre, width) in RESONANCE.items():
    low = max(0.0, attach_cost[n], centre - 8 * width)
    attach[n] = quad(lambda x: peak * np.exp(-(x - centre)**2 / (2 * width**2))
                     * speed(x) * maxwell(x, TE), low, centre + 8 * width,
                     epsabs=0, epsrel=1e-9)[0]
    narrow = peak * width * np.sqrt(2 * np.pi) * speed(centre) * maxwell(centre, TE)
    assert abs(attach[n] / narrow - 1) < 0.15
total_ratio = (rate["NF3"] + attach["NF3"]) / (rate["CF4"] + attach["CF4"])

# zero-point scale from a rough stretching quantum
QUANTUM = 0.12
spread_factor = {}
for n in PARENTS:
    mass_x = {"N": 14.003, "C": 12.0}[SHAPES[n][0]]
    mass_f = 18.998
    reduced = mass_x * mass_f / (mass_x + mass_f) * const.atomic_mass
    amplitude = const.hbar / np.sqrt(2 * reduced * QUANTUM * const.e) * 1e10
    slope = (vertical[n] - stretched[n]) / STRETCH
    variance = SHAPES[n][3] * (slope * amplitude)**2
    spread_factor[n] = np.exp(variance / (2 * TE**2))

# ---- report ----
print(f"Electron affinity of F, MP2: {affinity:.2f} eV")
print(f"Gap in D: MP2 {bond_gap:.2f}, PBE0 {pbe0_bond_gap:.2f} eV")
print(f"Gap in E*: MP2 {vertical_gap:.2f}, PBE0 {pbe0_vertical_gap:.2f} eV")
print(f"Gap in R: {vertical_gap - bond_gap:.2f} eV")
print(f"Inputs: sigma0 {SIGMA0:.1e} cm2, Te {TE:.1f} eV, ne {DENSITY:.1e} cm-3")
print(f"Mean electron speed at Te: {closed_rate(0, TE) / SIGMA0:.3e} cm/s")
for te in (2.0, 3.0, 5.0):
    k_n, k_c = (averaged_rate(vertical[n], te) for n in ("NF3", "CF4"))
    print(f"Te {te:.0f} eV: k NF3 {k_n:.2e}, k CF4 {k_c:.2e} cm3/s, "
          f"ratio {k_n / k_c:.2f}")
print(f"Ratio at 3 eV if D were the threshold: {np.exp(bond_gap / TE):.2f}")
for n in PARENTS:
    print(f"{n} attachment energy D - EA: {attach_cost[n]:.2f} eV")
    print(f"{n} time to neutral dissociation: {1e3 / (DENSITY * rate[n]):.1f} ms")
    print(f"{n} overstatement of k if D replaces E*: "
          f"{np.exp((vertical[n] - bond[n]) / TE):.2f}")
    print(f"{n} d ln k / d ln Te at 3 eV: {0.5 + vertical[n] / TE:.2f}")
    peak, centre, width = RESONANCE[n]
    print(f"{n} rough resonance: {peak:.1e} cm2, {centre} eV, width {width} eV")
    print(f"{n} attachment rate at 3 eV: {attach[n]:.2e} cm3/s")
    print(f"{n} Druyvesteyn/Maxwell rate: {dru[n] / rate[n]:.3f}")
    print(f"{n} zero-point factor in k from stretch-averaged slope: {spread_factor[n]:.3f}")
print(f"NF3/CF4 ratio with attachment: {total_ratio:.1f}")
print(f"NF3/CF4 neutral ratio, Druyvesteyn: {dru['NF3'] / dru['CF4']:.1f}")
print(f"NF3/CF4 neutral ratio, PBE0 thresholds: {np.exp(pbe0_vertical_gap / TE):.2f}")
print(f"CF4/NF3 sigma0 ratio that cancels the advantage: {ratio:.2f}")
print(f"Rough stretch quantum {QUANTUM} eV; three lost modes, all taken as stretches: {1.5 * QUANTUM:.2f} eV")
print(f"CF4 vertical ionization energy, MP2: {ionization:.2f} eV")
print(f"CF4 ionization/neutral rate at equal sigma0: "
      f"{np.exp(-(ionization - vertical['CF4']) / TE):.2f}")
print("done: every assertion held")
```

It prints:

```
NF3 first bond energy D: MP2 2.56, PBE0 2.40 eV
NF3 vertical triplet E*: MP2 7.31, PBE0 6.98 eV
NF3 excess R = E* - D: 4.75 eV
NF3 triplet after 0.7 A stretch, above ground minimum: 3.01 eV
NF3 highest orbital -15.47 eV, central-atom share 0.521
CF4 first bond energy D: MP2 5.64, PBE0 5.48 eV
CF4 vertical triplet E*: MP2 12.64, PBE0 12.22 eV
CF4 excess R = E* - D: 6.99 eV
CF4 triplet after 0.7 A stretch, above ground minimum: 6.51 eV
CF4 highest orbital -18.75 eV, central-atom share 0.000
NF3 input bond 1.385 A, angle 101.7 deg; energy change for bonds +0.02 A: 0.008 eV
NF2 input bond 1.355 A, angle 103.3 deg; energy change for bonds +0.02 A: -0.003 eV
CF4 input bond 1.330 A, angle 109.5 deg; energy change for bonds +0.02 A: 0.019 eV
CF3 input bond 1.325 A, angle 111.3 deg; energy change for bonds +0.02 A: 0.006 eV
Electron affinity of F, MP2: 3.41 eV
Gap in D: MP2 3.08, PBE0 3.08 eV
Gap in E*: MP2 5.33, PBE0 5.25 eV
Gap in R: 2.25 eV
Inputs: sigma0 1.0e-16 cm2, Te 3.0 eV, ne 1.0e+11 cm-3
Mean electron speed at Te: 1.159e+08 cm/s
Te 2 eV: k NF3 2.45e-10, k CF4 1.71e-11 cm3/s, ratio 14.35
Te 3 eV: k NF3 1.01e-09, k CF4 1.72e-10 cm3/s, ratio 5.91
Te 5 eV: k NF3 3.47e-09, k CF4 1.19e-09 cm3/s, ratio 2.90
Ratio at 3 eV if D were the threshold: 2.79
NF3 attachment energy D - EA: -0.85 eV
NF3 time to neutral dissociation: 9.9 ms
NF3 overstatement of k if D replaces E*: 4.86
NF3 d ln k / d ln Te at 3 eV: 2.94
NF3 rough resonance: 2.0e-16 cm2, 1.7 eV, width 0.7 eV
NF3 attachment rate at 3 eV: 4.06e-09 cm3/s
NF3 Druyvesteyn/Maxwell rate: 0.541
NF3 zero-point factor in k from stretch-averaged slope: 1.014
CF4 attachment energy D - EA: 2.23 eV
CF4 time to neutral dissociation: 58.3 ms
CF4 overstatement of k if D replaces E*: 10.29
CF4 d ln k / d ln Te at 3 eV: 4.71
CF4 rough resonance: 1.5e-18 cm2, 7.0 eV, width 0.8 eV
CF4 attachment rate at 3 eV: 2.64e-11 cm3/s
CF4 Druyvesteyn/Maxwell rate: 0.083
CF4 zero-point factor in k from stretch-averaged slope: 1.041
NF3/CF4 ratio with attachment: 25.6
NF3/CF4 neutral ratio, Druyvesteyn: 38.5
NF3/CF4 neutral ratio, PBE0 thresholds: 5.75
CF4/NF3 sigma0 ratio that cancels the advantage: 5.91
Rough stretch quantum 0.12 eV; three lost modes, all taken as stretches: 0.18 eV
CF4 vertical ionization energy, MP2: 16.12 eV
CF4 ionization/neutral rate at equal sigma0: 0.31
done: every assertion held
```
